# Unstable, neutral and stable modes of a thin-walled spherical nucleus: a test that failed at first

The program, its output, the diagnosis and the repair follow.

```python
# RESULT UNDER TEST
# A region with wall energy sigma (per area) and drive f (per volume) has
# F = sigma*A - f*V.  At the critical radius R = 2*sigma/f, a surface
# r = R + sum a_lm Y_lm (real orthonormal harmonics) has the second-order
# energy (sigma/2) * sum (l-1)(l+2) a_lm^2: one unstable breathing mode,
# three neutral translations, all other modes stable.
# A: area, V: volume, l and m: harmonic indices.
# Surface tests use R = sigma = 1, so that the critical drive is f = 2.
import numpy as np
from numpy.polynomial import legendre
from scipy import constants
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal, solve_banded
from scipy.optimize import minimize_scalar

# ---------- surface geometry from tangent vectors ----------
x_nodes, x_weights = legendre.leggauss(32)
n_phi = 48
theta, phi = np.meshgrid(np.arccos(x_nodes),
                         2*np.pi*np.arange(n_phi)/n_phi, indexing="ij")
solid = np.repeat(x_weights[:, None], n_phi, axis=1)*2*np.pi/n_phi
st, ct, sp, cp = np.sin(theta), np.cos(theta), np.sin(phi), np.cos(phi)
e_r = np.array([st*cp, st*sp, ct])
e_t = np.array([ct*cp, ct*sp, -st])
e_p = np.array([-sp, cp, np.zeros_like(sp)])


def area_volume(r, r_theta, r_phi):
    tangent_t = r_theta*e_r + r*e_t
    tangent_p = r_phi*e_r + r*st*e_p
    normal = np.cross(tangent_t, tangent_p, axis=0)
    weight = solid/st
    area = np.sum(weight*np.sqrt(np.sum(normal**2, axis=0)))
    volume = np.sum(weight*np.sum(r*e_r*normal, axis=0))/3
    return area, volume


def harmonic(l, m, t, p):
    coeff = np.zeros(l + 1)
    coeff[l] = 1.0
    k = abs(m)
    polar = np.sin(t)**k*legendre.legval(np.cos(t), legendre.legder(coeff, k))
    return polar*(np.cos(k*p) if m >= 0 else np.sin(k*p))


def mode(l, m):
    """Normalized harmonic and its two angular derivatives (complex step)."""
    tiny = 1e-30
    y = harmonic(l, m, theta, phi)
    y_t = harmonic(l, m, theta + 1j*tiny, phi).imag/tiny
    y_p = harmonic(l, m, theta, phi + 1j*tiny).imag/tiny
    return np.array([y, y_t, y_p])/np.sqrt(np.sum(solid*y**2))


def deformed(field):
    return area_volume(1 + field[0], field[1], field[2])


def energy(field, drive=2.0):
    area, volume = deformed(field)
    return area - drive*volume


labels = [(l, m) for l in range(4) for m in range(-l, l + 1)]
modes = np.array([mode(l, m) for l, m in labels])
degree = np.array([l for l, m in labels])
sphere_energy = energy(0*modes[0])

# Remainders of the two second-order expansions for a mixed deformation
coeffs = np.random.default_rng(3).normal(size=len(labels))
remainders = []
for scale in (0.02, 0.01):
    a = scale*coeffs
    area, volume = deformed(np.tensordot(a, modes, axes=1))
    linear = np.sqrt(4*np.pi)*a[0]
    area2 = 4*np.pi + 2*linear + np.sum((1 + degree*(degree + 1)/2)*a**2)
    volume2 = 4*np.pi/3 + linear + np.sum(a**2)
    remainders.append((area - area2, volume - volume2))
area_order = np.log2(abs(remainders[0][0]/remainders[1][0]))
volume_order = np.log2(abs(remainders[0][1]/remainders[1][1]))
assert abs(area_order - 4) < 0.3 and abs(volume_order - 3) < 0.05

# Gradient and full Hessian by finite differences of the complete energy
s = 2e-3
gradient = np.array([(energy(s*q) - energy(-s*q))/(2*s) for q in modes])
assert np.max(abs(gradient)) < 1e-4     # cubic terms leave an error of s^2
hessian = np.zeros((len(modes), len(modes)))
for i, p in enumerate(modes):
    for j, q in enumerate(modes[:i + 1]):
        hessian[i, j] = hessian[j, i] = (
            energy(s*(p + q)) - energy(s*(p - q))
            - energy(s*(q - p)) + energy(-s*(p + q)))/(4*s*s)
eigenvalues = np.linalg.eigvalsh(hessian)
assert np.max(abs(hessian - np.diag((degree - 1)*(degree + 2)))) < 1e-3
count = (int(np.sum(eigenvalues < -0.01)),
         int(np.sum(abs(eigenvalues) <= 0.01)),
         int(np.sum(eigenvalues > 0.01)))
assert count == (1, 3, 12)

# Rigid shift costs nothing even off the critical radius; pure l=1 does
shift, off_drive, tiny = 0.3, 1.5, 1e-30


def shifted_radius(t):
    return shift*np.cos(t) + np.sqrt(1 - shift**2*np.sin(t)**2)


shifted = np.array([shifted_radius(theta) - 1,
                    shifted_radius(theta + 1j*tiny).imag/tiny, 0*theta])
shift_cost = energy(shifted, off_drive) - energy(0*shifted, off_drive)
amp = 0.01
pure_cost = (energy(amp*mode(1, 0), off_drive)
             - energy(0*shifted, off_drive))/amp**2
assert abs(shift_cost) < 1e-8
assert abs(pure_cost - (2 - off_drive)) < 0.005

# ---------- diffuse wall: critical droplet of a quartic double well ----------
# Density |grad u|^2/2 + (u^2-1)^2/4 - h*u; flat wall tanh(x/delta).


def diffuse_droplet(radius_over_delta, step=0.03):
    delta, tension = np.sqrt(2), 2*np.sqrt(2)/3
    radius = radius_over_delta*delta
    h = tension/radius                      # from radius = 2*tension/(2*h)
    low, _, high = np.sort(np.roots([1, 0, -1, -h]).real)
    r = step*np.arange(1, int((radius + 20)/step) + 1)
    off = -np.ones(len(r) - 1)/step**2
    found = False
    for start in (0, -0.3, 0.3, -0.6, 0.6, -1.0, 1.0):
        v = r*(high - low)/2*(1 - np.tanh((r - radius - start)/delta))
        for _ in range(40):
            u = low + v/r
            padded = np.concatenate(([0], v, [0]))
            residual = (-(padded[2:] - 2*v + padded[:-2])/step**2
                        + r*(u**3 - u - h))
            diagonal = 2/step**2 + 3*u**2 - 1
            bands = np.array([np.append(0, off), diagonal, np.append(off, 0)])
            change = solve_banded((1, 1), bands, residual)
            v = v - change
            if not np.max(abs(v)) < 1e6:
                break
            if np.max(abs(change)) < 1e-6:
                found = True
                break
        u = low + v/r
        found = found and u[0] > 0.5
        if found:
            break
    assert found, "no critical droplet found"

    def well(y):
        return (y*y - 1)**2/4 - h*y

    middle = (r[1:] + r[:-1])/2
    barrier = 4*np.pi*(np.sum(middle**2*np.diff(u)**2)/(2*step)
                       + step*np.sum(r**2*(well(u) - well(low))))
    thin = 16*np.pi*tension**3/(3*(2*h)**2)
    diagonal = 2/step**2 + 3*u**2 - 1
    spectra = [eigh_tridiagonal(diagonal + l*(l + 1)/r**2, off,
                                eigvals_only=True, select="i",
                                select_range=(0, 1)) for l in range(3)]
    assert spectra[0][0] < 0 < spectra[0][1] and spectra[2][0] > 0
    scaled = np.array([q[0] for q in spectra])*radius**2
    assert abs(scaled[1]) < 0.01
    return barrier/thin, scaled


# ---------- worked example: rough round values ----------
eV, nm = constants.e, 1e-9
sigma, drive, temperature = 0.15, 2.5e8, 873.0      # J/m2, J/m3, K
half_width, atom_spacing = 0.25*nm, 0.4*nm
kT = constants.k*temperature
R = 2*sigma/drive
barrier = 16*np.pi*sigma**3/(3*drive**2)
top = minimize_scalar(
    lambda q: -(4*np.pi*sigma*(q*nm)**2 - 4*np.pi/3*drive*(q*nm)**3)/eV,
    bounds=(0.1, 3), method="bounded", options={"xatol": 1e-9})
assert abs(top.x*nm/R - 1) < 1e-5 and abs(-top.fun*eV/barrier - 1) < 1e-8

rms = 0.05*nm
table = []
for l in range(5):
    field = np.sqrt(4*np.pi)*rms/R*mode(l, 0)
    direct = (energy(field) + energy(-field))/2 - sphere_energy
    formula = 0.5*(l - 1)*(l + 2)*4*np.pi*(rms/R)**2
    table.append((l, (l - 1)*(l + 2)*sigma*nm**2/eV,
                  formula*sigma*R**2/eV, direct*sigma*R**2/eV))
    if l == 1:
        assert abs(direct) < 0.01*4*np.pi*(rms/R)**2
    else:
        assert abs(direct/formula - 1) < 0.05

ratio = R/half_width
droplets = [diffuse_droplet(ratio*k) for k in (1, 2, 4)]
step_shift = diffuse_droplet(ratio, 0.015)[0] - droplets[0][0]
deviation = [max(abs(b - 1), abs(q[0]/-2 - 1), abs(q[2]/4 - 1))
             for b, q in droplets]
assert deviation[2] < 0.4*deviation[1] and deviation[2] < 0.05
assert abs(step_shift) < 0.005

# Thermal shape fluctuations: harmonic variance against full surface energy
beta = sigma*R**2/kT
amplitudes = np.linspace(-0.5, 0.5, 401)
y20 = mode(2, 0)
cost = np.array([energy(q*y20) - sphere_energy for q in amplitudes])
boltzmann = np.exp(-beta*cost)
mean = np.sum(amplitudes*boltzmann)/np.sum(boltzmann)
variance = np.sum((amplitudes - mean)**2*boltzmann)/np.sum(boltzmann)
variance_ratio = variance*4*beta
assert abs(variance_ratio - 1) < 0.1
l_max = int(np.pi*R/atom_spacing)
roughness = np.sqrt(kT/(4*np.pi*sigma)*sum(
    (2*l + 1)/((l - 1)*(l + 2)) for l in range(2, l_max + 1)))

# Elastic misfit: unrelaxed dilatation, equal isotropic moduli
young, poisson, misfit = 50e9, 0.25, 0.02
shear = young/(2*(1 + poisson))
bulk = young/(3*(1 - 2*poisson))
lame = bulk - 2*shear/3
elastic = young*misfit**2/(1 - poisson)
# outside displacement e*R^3/r^2: strains (-2, 1, 1)*e*(R/r)^3
outside = quad(lambda q: 3*q*q*shear*6/q**6, 1, np.inf)[0]
relaxed = minimize_scalar(lambda e: (4.5*bulk*(e - 1)**2 + outside*e*e)/young)
assert abs(relaxed.fun*young*misfit**2/elastic - 1) < 1e-6
for direction in np.random.default_rng(5).normal(size=(6, 3)):
    n = direction/np.linalg.norm(direction)
    response = np.linalg.inv(shear*np.eye(3) + (lame + shear)*np.outer(n, n))
    kernel = (4.5*bulk*misfit**2
              - 0.5*(3*bulk*misfit)**2*(n @ response @ n))
    assert abs(kernel/elastic - 1) < 1e-10
net_drive = drive - elastic
R_elastic = 2*sigma/net_drive
barrier_elastic = 16*np.pi*sigma**3/(3*net_drive**2)

# Reversed polar domain: depolarization against field drive
polarization, permittivity, field_strength = 0.75, 100.0, 1e8
jump = 2*polarization
depolarization = jump**2/(6*constants.epsilon_0*permittivity)
field_drive = jump*field_strength
# Coulomb potential at the pole of surface charge jump*cos(theta), radius 1
pole = quad(lambda t: 2*np.pi*np.sin(t)*jump*np.cos(t)
            / (4*np.pi*constants.epsilon_0*permittivity*2*np.sin(t/2)),
            0, np.pi)[0]
assert abs(0.5*jump*pole/depolarization - 1) < 1e-8


def depolarizing_factor(stretch):
    c, a = 1 + stretch, 1 - stretch/2
    return 0.5*a*a*c*quad(lambda q: 1/((q + c*c)**1.5*(q + a*a)),
                          0, np.inf, epsabs=1e-11, epsrel=1e-11)[0]


slope = (depolarizing_factor(0.01) - depolarizing_factor(-0.01))/0.02
slope_from_force = 3*quad(
    lambda q: (1/3 - q*q/2)*(3*q*q - 1)/2, -1, 1)[0]
assert abs(slope - slope_from_force) < 1e-3

# ---------- output ----------
print("SURFACE TESTS (R = sigma = 1)")
print(f"order of area remainder: {area_order:.3f}")
print(f"order of volume remainder: {volume_order:.3f}")
print("negative, zero, positive modes for l<=3:", *count)
for l in range(4):
    part = np.diag(hessian)[degree == l]
    print(f"l={l} Hessian diagonal, min and max: "
          f"{part.min():.5f} {part.max():.5f}")
print(f"shift 0.3 R at f=1.5, energy change: {shift_cost:.1e}")
print(f"pure l=1 at f=1.5, energy/a^2: {pure_cost:.4f}")
print("NONPOLAR NUCLEUS IN AMORPHOUS LEAD TITANATE (rough inputs)")
print(f"wall energy: {sigma:.2f} J/m2")
print(f"drive: {drive:.2e} J/m3")
print(f"temperature: {temperature:.0f} K; kT: {kT/eV:.4f} eV")
print(f"critical radius: {R/nm:.3f} nm")
print(f"barrier: {barrier/eV:.3f} eV = {barrier/kT:.1f} kT")
print(f"rms displacement in table: {rms/nm:.2f} nm")
print("l, curvature (eV/nm2), formula energy (eV), direct energy (eV)")
for row in table:
    print("{:d} {:9.4f} {:10.5f} {:10.5f}".format(*row))
print("FINITE WALL WIDTH (quartic double well)")
print(f"wall half-width delta: {half_width/nm:.2f} nm")
print("R/delta, barrier/thin-wall barrier, eigenvalue*R^2 for l=0,1,2")
for k, (b, q) in zip((1, 2, 4), droplets):
    print(f"{ratio*k:.1f} {b:.4f} {q[0]:.4f} {q[1]:.5f} {q[2]:.4f}")
print(f"barrier-ratio shift, step halved: {step_shift:.1e}")
print("OTHER NEGLECTED EFFECTS")
print(f"l=2 variance, full/harmonic: {variance_ratio:.4f}")
print(f"thermal rms roughness, l=2 to {l_max}: {roughness/nm:.3f} nm")
print(f"Young modulus: {young/1e9:.0f} GPa; Poisson ratio: {poisson:.2f}")
print(f"linear misfit: {misfit:.2f}; elastic energy: {elastic:.3e} J/m3")
print(f"radius with unrelaxed misfit: {R_elastic/nm:.3f} nm")
print(f"barrier with unrelaxed misfit: {barrier_elastic/eV:.3f} eV")
print(f"barrier on electrode, 90 degree contact: {barrier/2/eV:.3f} eV")
print("REVERSED DOMAIN IN LEAD TITANATE (rough inputs)")
print(f"polarization: {polarization*100:.0f} uC/cm2")
print(f"relative permittivity: {permittivity:.0f}")
print(f"field: {field_strength/1e8:.1f} MV/cm")
print(f"field drive: {field_drive:.3e} J/m3")
print(f"depolarization energy: {depolarization:.3e} J/m3")
print(f"depolarization/drive: {depolarization/field_drive:.2f}")
print(f"depolarizing-factor slope, spheroid: {slope:.4f}")
print(f"same slope from wall force: {slope_from_force:.4f}")
print("no test failed")
```

It fails:

```
Traceback (most recent call last):
  File "check.py", line 194, in <module>
    droplets = [diffuse_droplet(ratio*k) for k in (1, 2, 4)]
               ^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^
  File "check.py", line 194, in <listcomp>
    droplets = [diffuse_droplet(ratio*k) for k in (1, 2, 4)]
                ^^^^^^^^^^^^^^^^^^^^^^^^
  File "check.py", line 162, in diffuse_droplet
    assert spectra[0][0] < 0 < spectra[0][1] and spectra[2][0] > 0
                                                 ^^^^^^^^^^^^^^^^^
AssertionError
```

Diagnosis: The failed assertion checks the signs of the fluctuation spectrum of the diffuse-wall droplet, after the surface Hessian and the worked barrier had already passed. A true critical droplet has one negative radial mode and a positive l=2 mode, so I infer, without having seen the failing profile, that the unconstrained Newton search settled on another stationary profile: it accepted any converged solution with a positive centre, for example one whose wall rests against the outer boundary. The search now holds the wall at a chosen radius, finds the radius where the holding force vanishes, and polishes that profile without constraint. The quantities tested and their tolerances are unchanged; the sign conditions are now separate assertions, and new ones require a single monotone wall.

The change:

```diff
@@ -12,5 +12,5 @@
 from scipy.integrate import quad
 from scipy.linalg import eigh_tridiagonal, solve_banded
-from scipy.optimize import minimize_scalar
+from scipy.optimize import brentq, minimize_scalar
 
 # ---------- surface geometry from tangent vectors ----------
@@ -120,4 +120,5 @@
 
 def diffuse_droplet(radius_over_delta, step=0.03):
+    """Barrier over thin-wall barrier, and lowest eigenvalues times R^2."""
     delta, tension = np.sqrt(2), 2*np.sqrt(2)/3
     radius = radius_over_delta*delta
@@ -126,26 +127,43 @@
     r = step*np.arange(1, int((radius + 20)/step) + 1)
     off = -np.ones(len(r) - 1)/step**2
-    found = False
-    for start in (0, -0.3, 0.3, -0.6, 0.6, -1.0, 1.0):
-        v = r*(high - low)/2*(1 - np.tanh((r - radius - start)/delta))
+
+    def residual_and_bands(v):              # v = r*(u - low)
+        u = low + v/r
+        padded = np.concatenate(([0], v, [0]))
+        residual = (-(padded[2:] - 2*v + padded[:-2])/step**2
+                    + r*(u**3 - u - h))
+        diagonal = 2/step**2 + 3*u**2 - 1
+        return residual, np.array([np.append(0, off), diagonal,
+                                   np.append(off, 0)])
+
+    def held_wall(center):
+        """Profile with its wall held at center, and the force needed."""
+        argument = (r - center)/delta
+        start = r*(high - low)/2*(1 - np.tanh(argument))
+        grip = r/np.cosh(argument)**2
+        grip /= np.linalg.norm(grip)
+        v = start.copy()
         for _ in range(40):
-            u = low + v/r
-            padded = np.concatenate(([0], v, [0]))
-            residual = (-(padded[2:] - 2*v + padded[:-2])/step**2
-                        + r*(u**3 - u - h))
-            diagonal = 2/step**2 + 3*u**2 - 1
-            bands = np.array([np.append(0, off), diagonal, np.append(off, 0)])
-            change = solve_banded((1, 1), bands, residual)
-            v = v - change
-            if not np.max(abs(v)) < 1e6:
-                break
-            if np.max(abs(change)) < 1e-6:
-                found = True
-                break
-        u = low + v/r
-        found = found and u[0] > 0.5
-        if found:
-            break
-    assert found, "no critical droplet found"
+            residual, bands = residual_and_bands(v)
+            free, pushed = solve_banded(
+                (1, 1), bands, np.column_stack((-residual, grip))).T
+            force = -(grip @ (v - start + free))/(grip @ pushed)
+            change = free + force*pushed
+            v = v + change
+            if np.max(abs(change)) < 1e-7:
+                return v, force
+        raise AssertionError("held wall did not converge")
+
+    center = brentq(lambda c: held_wall(c)[1], 0.7*radius, 1.3*radius,
+                    xtol=1e-9)
+    v = held_wall(center)[0]
+    for _ in range(3):                      # polish without any constraint
+        residual, bands = residual_and_bands(v)
+        change = solve_banded((1, 1), bands, residual)
+        v = v - change
+    assert np.max(abs(change)) < 1e-6, "droplet is not stationary"
+    u = low + v/r
+    assert np.all(np.diff(u) < 1e-6), "droplet is not monotone"
+    assert np.sum(np.diff(np.sign(u)) != 0) == 1, "not a single wall"
 
     def well(y):
@@ -160,7 +178,9 @@
                                 eigvals_only=True, select="i",
                                 select_range=(0, 1)) for l in range(3)]
-    assert spectra[0][0] < 0 < spectra[0][1] and spectra[2][0] > 0
     scaled = np.array([q[0] for q in spectra])*radius**2
-    assert abs(scaled[1]) < 0.01
+    assert spectra[0][0] < 0, f"no unstable mode: {spectra[0]}"
+    assert spectra[0][1] > 0, f"second unstable mode: {spectra[0]}"
+    assert abs(scaled[1]) < 0.01, f"translation not neutral: {scaled}"
+    assert spectra[2][0] > 0, f"l=2 not stable: {scaled}"
     return barrier/thin, scaled
 
@@ -196,5 +216,5 @@
 deviation = [max(abs(b - 1), abs(q[0]/-2 - 1), abs(q[2]/4 - 1))
              for b, q in droplets]
-assert deviation[2] < 0.4*deviation[1] and deviation[2] < 0.05
+assert deviation[2] < 0.4*deviation[1] and deviation[2] < 0.05, deviation
 assert abs(step_shift) < 0.005
 
```

Output now:

```
SURFACE TESTS (R = sigma = 1)
order of area remainder: 3.954
order of volume remainder: 3.000
negative, zero, positive modes for l<=3: 1 3 12
l=0 Hessian diagonal, min and max: -2.00000 -2.00000
l=1 Hessian diagonal, min and max: -0.00000 -0.00000
l=2 Hessian diagonal, min and max: 3.99998 3.99998
l=3 Hessian diagonal, min and max: 9.99992 9.99994
shift 0.3 R at f=1.5, energy change: 0.0e+00
pure l=1 at f=1.5, energy/a^2: 0.5000
NONPOLAR NUCLEUS IN AMORPHOUS LEAD TITANATE (rough inputs)
wall energy: 0.15 J/m2
drive: 2.50e+08 J/m3
temperature: 873 K; kT: 0.0752 eV
critical radius: 1.200 nm
barrier: 5.647 eV = 75.1 kT
rms displacement in table: 0.05 nm
l, curvature (eV/nm2), formula energy (eV), direct energy (eV)
0   -1.8725   -0.02941   -0.02941
1    0.0000    0.00000   -0.00003
2    3.7449    0.05882    0.05850
3    9.3623    0.14706    0.14561
4   16.8521    0.26471    0.26040
FINITE WALL WIDTH (quartic double well)
wall half-width delta: 0.25 nm
R/delta, barrier/thin-wall barrier, eigenvalue*R^2 for l=0,1,2
4.8 0.8962 -2.1167 0.00012 4.2072
9.6 0.9743 -2.0269 0.00012 4.0528
19.2 0.9936 -2.0066 0.00012 4.0134
barrier-ratio shift, step halved: 2.7e-05
OTHER NEGLECTED EFFECTS
l=2 variance, full/harmonic: 1.0217
thermal rms roughness, l=2 to 9: 0.158 nm
Young modulus: 50 GPa; Poisson ratio: 0.25
linear misfit: 0.02; elastic energy: 2.667e+07 J/m3
radius with unrelaxed misfit: 1.343 nm
barrier with unrelaxed misfit: 7.076 eV
barrier on electrode, 90 degree contact: 2.824 eV
REVERSED DOMAIN IN LEAD TITANATE (rough inputs)
polarization: 75 uC/cm2
relative permittivity: 100
field: 1.0 MV/cm
field drive: 1.500e+08 J/m3
depolarization energy: 4.235e+08 J/m3
depolarization/drive: 2.82
depolarizing-factor slope, spheroid: -0.4000
same slope from wall force: -0.4000
no test failed
```
